# Van der Waals shift of ground-state hydrogen near a conducting wall: a program that tests the result

```python
# Result under test (atomic units): hydrogen 1s, nucleus at height z above a perfectly
# conducting plane, no retardation: U = -C3/z^3 - C5/z^5 - C6/z^6 - ..., with
#   C3 = <r^2>/12 = (1/4pi) int_0^inf alpha(iu) du = 1/4,  C5 = <r^4>/20,  C6 = 91/384.
# r = (x, y, zeta): electron relative to nucleus; alpha(iu): dipole polarisability at
# imaginary frequency u; G: wall field per unit dipole; rho = (eps-1)/(eps+1);
# plasma wall: rho = ws^2/(ws^2+u^2), ws = wp/sqrt(2), C3 = (1/4pi) int alpha rho du.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded
from scipy.special import eval_genlaguerre, eval_legendre, gammaln

EH = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0] * 1e10
MP = sc.physical_constants['proton-electron mass ratio'][0]
leggauss = np.polynomial.legendre.leggauss

def V_image(x, y, zeta, z):
    return -1/(4*z) - 1/(4*(z + zeta)) + 1/np.sqrt(x*x + y*y + (2*z + zeta)**2)

# ---- factor 1/2: slope of the image energy against the pressure on the wall
t, wt = leggauss(200); t = (t + 1)/2; wt = wt/2
rad = 4*t/(1 - t); wrad = wt*4/(1 - t)**2
phi = 2*np.pi*np.arange(64)/64
X = rad[:, None]*np.cos(phi); Y = rad[:, None]*np.sin(phi)
Ez = 0.0
for q, px, pz in [(1, 0, 3), (-1, 1, 3.7), (-1, 0, -3), (1, 1, -3.7)]:
    Ez = Ez - q*pz/((X - px)**2 + Y**2 + pz**2)**1.5
pull = np.sum((wrad*rad)[:, None]*Ez**2)*(2*np.pi/64)/(8*np.pi)
slope = (V_image(1, 0, .7, 3 + 1e-4) - V_image(1, 0, .7, 3 - 1e-4))/2e-4
assert abs(pull/slope - 1) < 1e-6

# ---- symbolic expansion of the image energy
x, y, ze, s, e, c = sp.symbols('x y zeta s e c', real=True)
z, r, Z, eps, u, wp, h = sp.symbols('z r Z eps u wp h', positive=True)
def taylor(expr, k):
    return sp.expand(sp.simplify(sp.diff(expr, e, k).subs(e, 0)/sp.factorial(k)))
def sphere_mean(poly):
    p = sp.expand(poly.subs({x: r*sp.sqrt(1 - c**2), y: 0, ze: r*c}))
    return sp.simplify(sp.integrate(p, (c, -1, 1))/2)
def moment(n):
    return sp.integrate(4*r**(n + 2)*sp.exp(-2*r), (r, 0, sp.oo))
for n in range(1, 7):
    assert moment(n) == sp.factorial(n + 2)/2**(n + 1)
V3 = -(x**2 + y**2 + 2*ze**2)/(16*z**3)
# reference point a fraction s of the way from nucleus to electron
Vs = (-1/(4*(z - s*e*ze)) - 1/(4*(z + (1 - s)*e*ze))
      + 1/sp.sqrt(e**2*(x**2 + y**2) + (2*z + (1 - 2*s)*e*ze)**2))
assert taylor(Vs, 0) == 0 and taylor(Vs, 1) == 0
assert sp.expand(taylor(Vs, 2) - V3) == 0
V0 = Vs.subs(s, 0)
assert sp.simplify(sphere_mean(taylor(V0, 2)) + r**2/(12*z**3)) == 0
assert sphere_mean(taylor(V0, 3)) == 0
assert sp.simplify(sphere_mean(taylor(V0, 4)) + r**4/(20*z**5)) == 0
VZ = -Z**2/(4*z) - 1/(4*(z + e*ze)) + Z/sp.sqrt(e**2*(x**2 + y**2) + (2*z + e*ze)**2)
assert sp.simplify(taylor(VZ, 0) + (Z - 1)**2/(4*z)) == 0
C3 = moment(2)/12; C5 = moment(4)/20; C7 = moment(6)/28
assert C3 == sp.Rational(1, 4)

# ---- unexpanded image energy averaged over the 1s density (r < 0.8 z)
def first_order(zz):
    a, wa = leggauss(120); rr = 0.4*zz*(a + 1); wr = 0.4*zz*wa
    cc, wc = leggauss(60)
    V = V_image(rr[:, None]*np.sqrt(1 - cc**2), 0.0, rr[:, None]*cc, zz)
    return np.sum(wr*4*rr**2*np.exp(-2*rr)*(V @ wc)/2)
for zz in (20.0, 40.0):
    rest = -first_order(zz)*zz**3 - float(C3) - float(C5)/zz**2 - float(C7)/zz**4
    assert 0 < rest < 400/zz**6      # about twice the next term of the asymptotic series

# ---- Dalgarno-Lewis solutions
def second_order(l, v, f):
    lhs = -sp.diff(f, r, 2)/2 - sp.diff(f, r)/r + sp.diff(f, r) + l*(l + 1)*f/(2*r**2)
    assert sp.expand(lhs + v) == 0
    return sp.integrate(sp.expand(4*r**2*v*f)*sp.exp(-2*r), (r, 0, sp.oo))/(2*l + 1)
S0 = -second_order(0, r**2 - 3, -r**2 - r**3/3)
S2 = -second_order(2, r**2, -r**2/2 - r**3/3)
alpha0 = -2*second_order(1, r, -r - r**2/2)
C6 = S0/144 + S2/576
assert C6 == sp.Rational(91, 384) and alpha0 == sp.Rational(9, 2)

# ---- Laguerre basis r^(l+1) exp(-r) L_k^(2l+2)(2r)
NB = 30
xq, wq = np.polynomial.laguerre.laggauss(70); rq = xq/2
def basis(l):
    k = np.arange(NB)[:, None]; a = 2.0*l + 2
    L = eval_genlaguerre(k, a, xq)
    dL = -eval_genlaguerre(np.maximum(k - 1, 0), a + 1, xq)*(k > 0)
    nw = np.exp(0.5*(np.log(2) + gammaln(k + 1) - gammaln(k + a + 1)))*np.sqrt(wq/2)
    P = xq**(l + 1)*L; dP = (l + 1)*xq**l*L + xq**(l + 1)*dL
    return nw*P, nw*(2*dP - P)
cq, wcq = leggauss(20)
def build(ls, power, angular, mu=1.0):
    n = NB*len(ls); H = np.zeros((n, n)); S = np.zeros((n, n)); W = np.zeros((n, n))
    for i, l in enumerate(ls):
        B, D = basis(l); I = slice(i*NB, (i + 1)*NB)
        H[I, I] = (D @ D.T + l*(l + 1)*(B/rq**2) @ B.T)/(2*mu) - (B/rq) @ B.T
        S[I, I] = B @ B.T
        for j, m in enumerate(ls):
            ang = np.sqrt((2*l + 1)*(2*m + 1))/2*np.sum(
                wcq*eval_legendre(l, cq)*eval_legendre(m, cq)*angular(cq))
            W[I, j*NB:(j + 1)*NB] = ang*(B*rq**power) @ basis(m)[0].T
    return H, S, W
def ground(H, S):
    ev = eigh((H + H.T)/2, (S + S.T)/2, eigvals_only=True)
    return ev[np.argmin(abs(ev + 0.5))]
H, S, W = build([0, 2, 4], 2, lambda cc: -(1 + cc**2)/16)
lam = 3e-4; Ep, Em, E0 = ground(H + lam*W, S), ground(H - lam*W, S), ground(H, S)
C3_diag = -(Ep - Em)/(2*lam); C6_diag = -(Ep + Em - 2*E0)/(2*lam**2)
assert abs(C3_diag - float(C3)) < 1e-5 and abs(C6_diag/float(C6) - 1) < 1e-3
mu = MP/(MP + 1)
H, S, W = build([0], 2, lambda cc: 1 + 0*cc, mu)
vec = eigh(H, S)[1][:, 0]; C3_mu = vec @ W @ vec/12
assert abs(C3_mu - 1/(4*mu**2)) < 1e-9

# ---- frequency identity, image field tensor, image strength
ident = quad(lambda w: 0.4*1.7/((0.4**2 + w*w)*(1.7**2 + w*w)), 0, np.inf)[0]*2/np.pi
assert abs(ident - 1/(0.4 + 1.7)) < 1e-8
p1 = sp.symbols('a1:4', real=True); p2 = sp.symbols('b1:4', real=True)
phi_im = -1/sp.sqrt((p1[0] - p2[0])**2 + (p1[1] - p2[1])**2 + (p1[2] + p2[2])**2)
at = {p1[0]: 0, p1[1]: 0, p2[0]: 0, p2[1]: 0, p1[2]: z, p2[2]: z}
G = sp.Matrix(3, 3, lambda i, j: sp.simplify(-sp.diff(phi_im, p1[i], p2[j]).subs(at)))
assert sp.simplify(G - sp.diag(1, 1, 2)/(8*z**3)) == sp.zeros(3, 3)
ro, tr = sp.symbols('ro tr')
out = 1/sp.sqrt(r**2 + (s - h)**2) - ro/sp.sqrt(r**2 + (s + h)**2)
ins = tr/sp.sqrt(r**2 + (s - h)**2)
sol = sp.solve([(out - ins).subs(s, 0), sp.diff(out - eps*ins, s).subs(s, 0)],
               [ro, tr], dict=True)[0]
assert sp.simplify(sol[ro] - (eps - 1)/(eps + 1)) == 0
assert sp.simplify(sol[ro].subs(eps, 1 + wp**2/u**2) - (wp**2/2)/(wp**2/2 + u**2)) == 0

# ---- alpha(iu) = 2 Re <zeta (H - E0 + iu)^-1 zeta> by finite differences
def alpha_grid(w, step):
    rr = step*np.arange(1, int(round(40/step)))
    src = 2*rr**2*np.exp(-rr)/np.sqrt(3)
    ab = np.zeros((3, rr.size), complex); ab[0] = ab[2] = -0.5/step**2
    ab[1] = 1/step**2 + 1/rr**2 - 1/rr + 0.5 + 1j*w
    return 2*step*np.real(src @ solve_banded((1, 1), ab, src.astype(complex)))
def alpha(w):
    return (4*alpha_grid(w, 0.01) - alpha_grid(w, 0.02))/3
assert abs(alpha(0.0) - float(alpha0)) < 1e-5
trk = 200.0**2*alpha(200.0)
assert abs(trk - 1) < 1e-4
g, wg = leggauss(80); un = (1 + g)/(1 - g); wu = 2*wg/(1 - g)**2
an = np.array([alpha(w) for w in un])
integral = wu @ an; C3_alpha = integral/(4*np.pi)
assert abs(C3_alpha - float(C3)) < 1e-6
C3_pole = quad(lambda w: float(alpha0)/(1 + float(alpha0)*w*w), 0, np.inf)[0]/(4*np.pi)
assert abs(C3_pole - np.sqrt(float(alpha0))/8) < 1e-8 and C3_pole > C3_alpha

# ---- atom coupled to a wall oscillator: H + ws a+a + g zeta (a + a+), G(0) = 2 g^2/ws
Ha, Sa, Wa = build([0, 1, 2], 1, lambda cc: cc)
num = np.diag([0., 1., 2.]); low = np.diag(np.sqrt([1., 2.]), 1); I3 = np.eye(3)
def C3_oscillator(ws):
    Sf = np.kron(Sa, I3); Hf = np.kron(Ha, I3) + ws*np.kron(Sa, num)
    ref = ground(Hf, Sf)
    def per_G(Gs):
        return (ref - ground(Hf + np.sqrt(Gs*ws/2)*np.kron(Wa, low + low.T), Sf))/Gs
    return (2*per_G(5e-5) - per_G(1e-4))*float(G.trace()*z**3)
def C3_plasma(ws):
    return wu @ (an*ws**2/(ws**2 + un**2))/(4*np.pi)
wp_eV = 10.0; ws = wp_eV/EH/np.sqrt(2)
C3_osc = C3_oscillator(ws); C3_big = C3_oscillator(20.0)
assert abs(C3_osc - C3_plasma(ws)) < 1e-5 and abs(C3_big - C3_plasma(20.0)) < 1e-5
assert 0 < C3_big - (0.25 - 1/(8*20.0)) < 1/(10*20.0**2)

# ---- shares of <zeta^2> carried by bound np states
a, wa = leggauss(200); rr = 22.5*(a + 1); wr = 22.5*wa
def zeta2(n):
    p = 2*rr/n
    unp = np.sqrt((2/n)**3/(2*n*(n + 1)*n*(n - 1)))*rr*p*np.exp(-p/2)*eval_genlaguerre(n - 2, 3.0, p)
    return np.sum(wr*unp*2*rr**2*np.exp(-rr))**2/3
mean_zeta2 = float(moment(2))/3
assert abs(zeta2(2) - 2**15/3**10) < 1e-10
bound = sum(zeta2(n) for n in range(2, 201)) + 200**3*zeta2(200)/(2*200.5**2)
assert mean_zeta2 - bound > 0.2

# ---- printed numbers
unit3 = EH*A0**3; zA = 10.0; zb = zA/A0
print(f"hartree = {EH:.6f} eV, bohr = {A0:.6f} A, hartree*bohr^3 = {unit3:.6f} eV A^3")
print(f"wall test: pressure force {pull:.8f}, dW/dz {slope:.8f} a.u.")
for n in (2, 3, 4, 5, 6):
    print(f"<r^{n}> = {moment(n)} a.u.")
print(f"C3 = {C3}, C5 = {C5}, first-order C7 = {C7} a.u.")
print(f"second-order sums: l=0 {S0}, l=2 {S2}; C6 = {C6} = {float(C6):.5f} a.u.")
print(f"diagonalisation of H0+V3: C3 = {C3_diag:.5f}, C6 = {C6_diag:.4f} a.u.")
print(f"alpha(0) = {alpha0} a.u. exact, grid {alpha(0.0):.6f} a.u.")
for ue in (0, 5, 10, 20, 50, 100):
    print(f"hbar u = {ue:3d} eV: alpha = {alpha(ue/EH)*A0**3:.5f} A^3")
print(f"u^2 alpha at u = 200 a.u.: {trk:.5f}")
print(f"integral of alpha du = {integral:.6f} a.u. (pi = {np.pi:.6f})")
print(f"C3 images = {float(C3):.6f} a.u. = {float(C3)*unit3:.5f} eV A^3")
print(f"C3 polarisability = {C3_alpha:.6f} a.u. = {C3_alpha*unit3:.5f} eV A^3")
print(f"one-pole C3 = {C3_pole*unit3:.5f} eV A^3, ratio to exact {C3_pole/float(C3):.4f}")
print(f"share of <zeta^2>: 2p {zeta2(2)/mean_zeta2:.4f}, all bound {bound/mean_zeta2:.4f}")
print(f"share left to the continuum {1 - bound/mean_zeta2:.4f}")
print(f"example height z = {zA:.1f} A, z/bohr = {zb:.4f}")
T3, T5, T6 = -float(C3)/zb**3*EH, -float(C5)/zb**5*EH, -float(C6)/zb**6*EH
print(f"C3 term = {T3:.5e} eV")
print(f"C5 term = {T5:.4e} eV, ratio to C3 term {T5/T3:.5f}")
print(f"C6 term = {T6:.3e} eV, ratio to C3 term {T6/T3:.2e}")
print(f"unexpanded first-order shift = {first_order(zb)*EH:.5e} eV")
w12 = 0.5 - 0.5/2**2
print(f"1s-2p energy = {w12*EH:.4f} eV, c/omega = {A0/(sc.fine_structure*w12):.1f} A")
print(f"proton mass ratio {MP:.3f}, mu = {mu:.7f}, C3 = {C3_mu*unit3:.5f} eV A^3")
print(f"finite-mass factor on C3 = {C3_mu/float(C3):.6f}")
print(f"plasma wall: hbar wp = {wp_eV:.1f} eV, hbar ws = {ws*EH:.4f} eV")
print(f"plasma C3: integral {C3_plasma(ws)*unit3:.4f}, oscillator {C3_osc*unit3:.4f} eV A^3")
print(f"plasma C3 / perfect C3 = {C3_plasma(ws)/float(C3):.4f}")
print(f"plasma C3 term at z = {-C3_plasma(ws)/zb**3*EH:.4e} eV")
print(f"ws = 20 a.u.: C3 = {C3_big:.5f}, 1/4 - 1/(8 ws) = {0.25 - 1/(8*20.0):.5f} a.u.")
print("every check passed")
```

It prints:

```
hartree = 27.211386 eV, bohr = 0.529177 A, hartree*bohr^3 = 4.032311 eV A^3
wall test: pressure force 0.00293428, dW/dz 0.00293428 a.u.
<r^2> = 3 a.u.
<r^3> = 15/2 a.u.
<r^4> = 45/2 a.u.
<r^5> = 315/4 a.u.
<r^6> = 315 a.u.
C3 = 1/4, C5 = 9/8, first-order C7 = 45/4 a.u.
second-order sums: l=0 129/4, l=2 15/2; C6 = 91/384 = 0.23698 a.u.
diagonalisation of H0+V3: C3 = 0.25000, C6 = 0.2370 a.u.
alpha(0) = 9/2 a.u. exact, grid 4.500000 a.u.
hbar u =   0 eV: alpha = 0.66683 A^3
hbar u =   5 eV: alpha = 0.55754 A^3
hbar u =  10 eV: alpha = 0.37978 A^3
hbar u =  20 eV: alpha = 0.17429 A^3
hbar u =  50 eV: alpha = 0.03883 A^3
hbar u = 100 eV: alpha = 0.01053 A^3
u^2 alpha at u = 200 a.u.: 0.99997
integral of alpha du = 3.141593 a.u. (pi = 3.141593)
C3 images = 0.250000 a.u. = 1.00808 eV A^3
C3 polarisability = 0.250000 a.u. = 1.00808 eV A^3
one-pole C3 = 1.06923 eV A^3, ratio to exact 1.0607
share of <zeta^2>: 2p 0.5549, all bound 0.7166
share left to the continuum 0.2834
example height z = 10.0 A, z/bohr = 18.8973
C3 term = -1.00808e-03 eV
C5 term = -1.2703e-05 eV, ratio to C3 term 0.01260
C6 term = -1.416e-07 eV, ratio to C3 term 1.40e-04
unexpanded first-order shift = -1.02116e-03 eV
1s-2p energy = 10.2043 eV, c/omega = 193.4 A
proton mass ratio 1836.153, mu = 0.9994557, C3 = 1.00918 eV A^3
finite-mass factor on C3 = 1.001090
plasma wall: hbar wp = 10.0 eV, hbar ws = 7.0711 eV
plasma C3: integral 0.3658, oscillator 0.3658 eV A^3
plasma C3 / perfect C3 = 0.3629
plasma C3 term at z = -3.6580e-04 eV
ws = 20 a.u.: C3 = 0.24395, 1/4 - 1/(8 ws) = 0.24375 a.u.
every check passed
```
